# Density of states and group speed in a Kane band: verification in Python

```python
# Result under test: for a Kane band E(1 + alpha E) = hbar^2 k^2 / 2m, compared
# with the parabolic band (alpha = 0) of equal edge mass at the SAME energy E,
#   density-of-states ratio = sqrt(1 + alpha E) (1 + 2 alpha E)
#   group-speed ratio       = sqrt(1 + alpha E) / (1 + 2 alpha E)
# alpha: nonparabolicity (1/eV); E: energy above the band edge (eV);
# k: wave vector from the valley minimum (1/nm); masses in electron masses.
# A local empirical pseudopotential model of silicon sizes what Kane neglects.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

HBAR = const.hbar / const.e                                  # eV s
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18       # eV nm^2
RYDBERG = const.value("Rydberg constant times hc in eV")     # eV
CM_PER_NM = 1e-7

alpha, energy = 0.5, 1.0
m_long, m_trans, valleys = 0.92, 0.19, 6
lattice = 0.543                                              # nm
masses = np.array([m_long, m_trans, m_trans])
m_dos = np.prod(masses) ** (1 / 3)
m_cond = 3 / np.sum(1 / masses)


def band(k, a):
    """Energy (eV) of the ellipsoidal valley; a = 0 is parabolic."""
    gamma = KIN * np.sum(np.asarray(k)**2 / masses, axis=-1)
    return 2 * gamma / (1 + np.sqrt(1 + 4 * a * gamma))


def velocity(k, a, step=1e-4):
    """Group velocity (cm/s) by central differences of the band."""
    parts = []
    for axis in range(3):
        shift = np.zeros(3)
        shift[axis] = step
        parts.append((band(k + shift, a) - band(k - shift, a)) / (2 * step))
    return np.stack(parts, axis=-1) / HBAR * CM_PER_NM


def dos_formula(e, a):
    """States per eV per nm^3, all valleys, both spins."""
    gamma = e * (1 + a * e)
    return (valleys * (m_dos / KIN)**1.5 / (2 * np.pi**2)
            * np.sqrt(gamma) * (1 + 2 * a * e))


def rms_formula(e, a):
    """Root-mean-square group speed (cm/s) on the energy surface."""
    gamma = e * (1 + a * e)
    return (2 * np.sqrt(KIN * gamma / m_cond) / (1 + 2 * a * e)
            / HBAR * CM_PER_NM)


def count_shell(e, a, half_width=0.05, n=160):
    """Density of states and rms speed by counting k points in a shell."""
    top = e + 2 * half_width
    reach = np.sqrt(masses * top * (1 + a * top) / KIN)
    axes = [(np.arange(n) + 0.5) * r / n for r in reach]
    grid = np.stack(np.meshgrid(*axes, indexing="ij"), axis=-1)
    inside = np.abs(band(grid, a) - e) < half_width
    k = grid[inside]
    volume = 8 * np.prod(reach / n) * len(k)
    density = valleys * 2 * volume / (2 * np.pi)**3 / (2 * half_width)
    speed = np.sqrt(np.mean(np.sum(velocity(k, a)**2, axis=1)))
    return density, speed


ratio_dos = np.sqrt(1 + alpha * energy) * (1 + 2 * alpha * energy)
ratio_speed = np.sqrt(1 + alpha * energy) / (1 + 2 * alpha * energy)

# Counting in k space against the closed forms
dos_kane, rms_kane = count_shell(energy, alpha)
dos_par, rms_par = count_shell(energy, 0.0)
# 0.5 percent: finite shell width and graininess of the k grid
for a, dos, rms in ((alpha, dos_kane, rms_kane), (0.0, dos_par, rms_par)):
    assert abs(dos / dos_formula(energy, a) - 1) < 5e-3
    assert abs(rms / rms_formula(energy, a) - 1) < 5e-3
assert abs(dos_kane / dos_par / ratio_dos - 1) < 8e-3
assert abs(ratio_dos - 2.45) < 0.005 and abs(ratio_speed - 0.61) < 0.005
path_ratio = (rms_kane / rms_par) / (dos_kane / dos_par)
assert abs(path_ratio * (1 + 2 * alpha * energy)**2 - 1) < 1.5e-2

# Speeds along random directions, at equal energy and at equal k
rng = np.random.default_rng(4)
same_energy, same_k, parabolic_energy = [], [], []
for _ in range(12):
    unit = rng.normal(size=3)
    unit /= np.linalg.norm(unit)
    k_kane, k_par = [unit * brentq(lambda q: band(q * unit, a) - energy,
                                   1e-3, 50, xtol=1e-12)
                     for a in (alpha, 0.0)]
    v_kane = np.linalg.norm(velocity(k_kane, alpha))
    same_energy.append(v_kane / np.linalg.norm(velocity(k_par, 0.0)))
    same_k.append(v_kane / np.linalg.norm(velocity(k_kane, 0.0)))
    parabolic_energy.append(band(k_kane, 0.0))
assert np.allclose(same_energy, ratio_speed, rtol=1e-6)
assert np.allclose(same_k, 1 / (1 + 2 * alpha * energy), rtol=1e-6)
assert np.allclose(parabolic_energy, energy * (1 + alpha * energy), rtol=1e-8)

# Silicon bands: local pseudopotential, origin midway between the two atoms.
# Form factors in rydberg, keyed by squared reciprocal vector in (2 pi/a)^2.
form_factor = {3: -0.21, 8: 0.04, 11: 0.08}
unit_k = 2 * np.pi / lattice
span = range(-4, 5)
waves = np.array([(h, k, l) for h in span for k in span for l in span
                  if h % 2 == k % 2 == l % 2 and h*h + k*k + l*l <= 20])
difference = waves[:, None, :] - waves[None, :, :]
squared = np.sum(difference**2, axis=-1)
potential = np.zeros(squared.shape)
for shell, strength in form_factor.items():
    potential[squared == shell] = strength * RYDBERG
potential *= np.cos(np.pi * difference.sum(axis=-1) / 4)


def silicon(k, first=4, last=7):
    """Energies (eV) and gradients (eV per reduced k), k in units 2 pi/a."""
    shifted = waves + np.asarray(k)
    kinetic = KIN * unit_k**2 * np.sum(shifted**2, axis=1)
    values, vectors = eigh(potential + np.diag(kinetic),
                           subset_by_index=[first, last])
    return values, 2 * KIN * unit_k**2 * (vectors**2).T @ shifted


def lowest(k):
    return silicon(k, 4, 4)[0][0]


found = minimize_scalar(lambda x: lowest((x, 0, 0)), bounds=(0.7, 0.98),
                        method="bounded", options={"xatol": 1e-6})
k_min, edge = found.x, found.fun
assert 0.72 < k_min < 0.96
h = 0.01
curve_l = (lowest((k_min + h, 0, 0)) + lowest((k_min - h, 0, 0)) - 2*edge) / h**2
curve_t = 2 * (lowest((k_min, h, 0)) - edge) / h**2
mass_l, mass_t = [2 * KIN * unit_k**2 / c for c in (curve_l, curve_t)]
gap = edge - silicon((0, 0, 0), 3, 3)[0][0]
energy_x = lowest((1, 0, 0)) - edge
energy_l = lowest((0.5, 0.5, 0.5)) - edge

# Gradient from the eigenvectors against a finite difference
probe, d = np.array([0.61, 0.27, 0.12]), 1e-4
slope = (lowest(probe + [d, 0, 0]) - lowest(probe - [d, 0, 0])) / (2 * d)
assert abs(slope - silicon(probe)[1][0, 0]) < 1e-4 * max(1, abs(slope))


def full_band(n, targets, half_width=0.1):
    """Density of states and rms speed from all conduction bands.

    Bands are extended linearly inside each cubic cell of the k grid."""
    values, slopes, weights = [], [], []
    for i in range(n):
        for j in range(i + 1):
            for l in range(j + 1):
                if i + j + l + 1.5 < 1.5 * n:
                    e, g = silicon((np.array([i, j, l]) + 0.5) / n)
                    values.append(e - edge)
                    slopes.append(g)
                    weights.append({1: 1, 2: 3, 3: 6}[len({i, j, l})])
    values, slopes = np.array(values), np.array(slopes)
    weights = np.array(weights) / n**3
    assert abs(weights.sum() - 0.5) < 1e-12      # one octant of the zone
    sub = ((np.arange(6) + 0.5) / 6 - 0.5) / n
    offsets = np.stack(np.meshgrid(sub, sub, sub), axis=-1).reshape(-1, 3)
    spread = values[:, :, None] + slopes @ offsets.T
    speed2 = np.sum(slopes**2, axis=2) * (CM_PER_NM / (HBAR * unit_k))**2
    result = []
    for target in targets:
        share = np.mean(np.abs(spread - target) < half_width, axis=2)
        share = share * weights[:, None]
        density = 16 / lattice**3 * share.sum() / (2 * half_width)
        result.append((density, np.sqrt((share * speed2).sum() / share.sum())))
    return np.array(result)


targets = (0.5, 1.0)
coarse, fine = full_band(18, targets), full_band(24, targets)
grid_change = np.max(np.abs(coarse / fine - 1))
# Finite k grid with linear bands in each cell: a few percent at most
assert grid_change < 0.08

reach_long = np.sqrt(m_long * energy * (1 + alpha * energy) / KIN)
distance_x = 0.15 * unit_k
gamma_x = KIN * distance_x**2 / m_long
kane_x = 2 * gamma_x / (1 + np.sqrt(1 + 4 * alpha * gamma_x))

print("INPUTS (silicon values are rough typical ones)")
print(f"nonparabolicity alpha            {alpha:.2f} per eV")
print(f"energy above band edge           {energy:.2f} eV")
print(f"longitudinal, transverse mass    {m_long:.2f}, {m_trans:.2f} m_e")
print(f"number of valleys                {valleys}")
print(f"lattice constant                 {lattice:.3f} nm")
print("RATIOS KANE / PARABOLIC")
print(f"density of states, formula       {ratio_dos:.4f}")
print(f"density of states, counted       {dos_kane / dos_par:.4f}")
print(f"speed at equal energy, formula   {ratio_speed:.4f}")
print(f"speed at equal energy, numeric   {np.mean(same_energy):.4f}")
print(f"speed at equal k, numeric        {np.mean(same_k):.4f}")
print(f"parabolic energy at that k       {np.mean(parabolic_energy):.4f} eV")
print(f"mean free path (g-limited)       {path_ratio:.4f}")
print("SILICON EXAMPLE, CLOSED FORMS")
print(f"density-of-states mass           {m_dos:.4f} m_e")
print(f"conductivity mass                {m_cond:.4f} m_e")
print(f"hbar^2/(2 m_e)                   {KIN:.6f} eV nm^2")
for e in targets:
    print(f"at {e:.1f} eV: DOS parabolic        "
          f"{dos_formula(e, 0):.3f} per eV nm^3")
    print(f"at {e:.1f} eV: DOS Kane             "
          f"{dos_formula(e, alpha):.3f} per eV nm^3")
    print(f"at {e:.1f} eV: rms speed parabolic  {rms_formula(e, 0):.3e} cm/s")
    print(f"at {e:.1f} eV: rms speed Kane       {rms_formula(e, alpha):.3e} cm/s")
print("LIMITS OF THE ELLIPSOID")
print(f"longitudinal reach at 1 eV       {reach_long:.3f} per nm")
print(f"valley to X (0.15 x 2pi/a)       {distance_x:.3f} per nm")
print(f"Kane energy at X                 {kane_x:.3f} eV")
print("PSEUDOPOTENTIAL BANDS OF SILICON")
print("form factors at G^2 = 3, 8, 11   "
      + ", ".join(f"{v:.2f}" for v in form_factor.values()) + " Ry")
print(f"plane waves                      {len(waves)}")
print(f"minimum on Gamma-X line          {k_min:.3f} x 2pi/a")
print(f"edge masses long., trans.        {mass_l:.3f}, {mass_t:.3f} m_e")
print(f"indirect gap                     {gap:.3f} eV")
print(f"X above band edge                {energy_x:.3f} eV")
print(f"L above band edge                {energy_l:.3f} eV")
for e, (density, speed) in zip(targets, fine):
    print(f"at {e:.1f} eV: full-band DOS        {density:.2f} per eV nm^3")
    print(f"at {e:.1f} eV: full-band rms speed  {speed:.2e} cm/s")
    print(f"at {e:.1f} eV: DOS Kane/full        "
          f"{dos_formula(e, alpha) / density:.2f}")
    print(f"at {e:.1f} eV: speed Kane/full      "
          f"{rms_formula(e, alpha) / speed:.2f}")
print("energy window of full-band DOS   +-0.1 eV")
print(f"largest change, coarser k grid   {100 * grid_change:.1f} percent")
print("checks complete")
```

Printed output:

```
INPUTS (silicon values are rough typical ones)
nonparabolicity alpha            0.50 per eV
energy above band edge           1.00 eV
longitudinal, transverse mass    0.92, 0.19 m_e
number of valleys                6
lattice constant                 0.543 nm
RATIOS KANE / PARABOLIC
density of states, formula       2.4495
density of states, counted       2.4495
speed at equal energy, formula   0.6124
speed at equal energy, numeric   0.6124
speed at equal k, numeric        0.5000
parabolic energy at that k       1.5000 eV
mean free path (g-limited)       0.2500
SILICON EXAMPLE, CLOSED FORMS
density-of-states mass           0.3214 m_e
conductivity mass                0.2583 m_e
hbar^2/(2 m_e)                   0.038100 eV nm^2
at 0.5 eV: DOS parabolic        5.267 per eV nm^3
at 0.5 eV: DOS Kane             8.833 per eV nm^3
at 0.5 eV: rms speed parabolic  8.251e+07 cm/s
at 0.5 eV: rms speed Kane       6.150e+07 cm/s
at 1.0 eV: DOS parabolic        7.449 per eV nm^3
at 1.0 eV: DOS Kane             18.246 per eV nm^3
at 1.0 eV: rms speed parabolic  1.167e+08 cm/s
at 1.0 eV: rms speed Kane       7.146e+07 cm/s
LIMITS OF THE ELLIPSOID
longitudinal reach at 1 eV       6.018 per nm
valley to X (0.15 x 2pi/a)       1.736 per nm
Kane energy at X                 0.118 eV
PSEUDOPOTENTIAL BANDS OF SILICON
form factors at G^2 = 3, 8, 11   -0.21, 0.04, 0.08 Ry
plane waves                      113
minimum on Gamma-X line          0.853 x 2pi/a
edge masses long., trans.        0.872, 0.185 m_e
indirect gap                     0.824 eV
X above band edge                0.126 eV
L above band edge                1.055 eV
at 0.5 eV: full-band DOS        9.30 per eV nm^3
at 0.5 eV: full-band rms speed  6.87e+07 cm/s
at 0.5 eV: DOS Kane/full        0.95
at 0.5 eV: speed Kane/full      0.90
at 1.0 eV: full-band DOS        14.80 per eV nm^3
at 1.0 eV: full-band rms speed  9.33e+07 cm/s
at 1.0 eV: DOS Kane/full        1.23
at 1.0 eV: speed Kane/full      0.77
energy window of full-band DOS   +-0.1 eV
largest change, coarser k grid   1.4 percent
checks complete
```
